# Why fourfold interfaces forbid quadratic in-plane anisotropy and Fe/GaAs(001) permits it: a program that tests the result

```python
"""Interface magnetic anisotropy: fourfold versus twofold symmetry.

Result under test: the in-plane energy quadratic in the unit magnetization m,
E2 = sum K_ab m_a m_b, is isotropic if the interface has a fourfold axis.
The C2v symmetry of Fe/GaAs(001) permits E2 = const - (K_int/2) cos(2 phi),
phi = angle from [110], K_int = E[1-10] - E[110].
Microscopic model: five Fe d orbitals with spin, exchange splitting,
spin-orbit coupling xi L.s, and As bonds that raise d orbitals by w each.
Film model: K_int at the interface, cubic constant K1 in the volume.
Cubic axes x, y, z are used throughout; z is the film normal.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import fsolve

# ---------- Symmetry of the atomic layers (coordinates in a_GaAs/4) ----------
square_ops = []
for s1, s2 in itertools.product((1, -1), repeat=2):
    square_ops.append(np.array([[s1, 0], [0, s2]]))
    square_ops.append(np.array([[0, s1], [s2, 0]]))

gaas = set()
for x, y, z in itertools.product((0, 2), (0, 2), (0, -2)):
    if (x + y + z) % 4 == 0:
        gaas.add(("As", x, y, z))
        gaas.add(("Ga", (x + 1) % 4, (y + 1) % 4, z - 1))
iron = {("Fe", x, y, 1) for x in (1, 3) for y in (1, 3)}
iron |= {("Fe", x, y, 2) for x in (0, 2) for y in (0, 2)}


def surviving_operations(atoms):
    """Operations of the square that map the layers onto themselves."""
    kept = []
    for op in square_ops:
        for tx, ty in itertools.product(range(4), repeat=2):
            image = set()
            for kind, x, y, z in atoms:
                u, v = op @ np.array([x, y])
                image.add((kind, int(u + tx) % 4, int(v + ty) % 4, z))
            if image == atoms:
                kept.append(op)
                break
    return kept


ops_iron = surviving_operations(iron)
ops_interface = surviving_operations(gaas | iron)
assert len(ops_iron) == 8
assert len(ops_interface) == 4

kxx, kxy, kyy = sp.symbols("kxx kxy kyy", real=True)
K_general = sp.Matrix([[kxx, kxy], [kxy, kyy]])


def allowed_tensor(operations):
    """Most general symmetric tensor left unchanged by the operations."""
    conditions = []
    for op in operations:
        # in-plane axial vector: extra factor det(op), as z is unchanged
        sign = int(round(np.linalg.det(op)))
        R = sign * sp.Matrix(op.tolist())
        conditions += [sp.expand(c) for c in R * K_general * R.T - K_general]
    conditions = [c for c in conditions if c != 0]
    if not conditions:
        return K_general
    solution = sp.solve(conditions, [kxx, kxy, kyy], dict=True)[0]
    return K_general.subs(solution)


K_four = allowed_tensor(ops_iron)
K_two = allowed_tensor(ops_interface)
K_c2_only = allowed_tensor([np.eye(2, dtype=int), -np.eye(2, dtype=int)])
K_quarter = allowed_tensor([np.array([[0, -1], [1, 0]])])
for K in (K_four, K_quarter):
    assert K[0, 0] == K[1, 1] and K[0, 1] == 0
assert K_two[0, 0] == K_two[1, 1] and K_two[0, 1] != 0
assert len(K_c2_only.free_symbols) == 3
n_four, n_two = len(K_four.free_symbols), len(K_two.free_symbols)

# Bulk tetrahedral bonds survive a quarter turn combined with z -> -z
ga_to_as = {(1, 1, 1), (-1, -1, 1), (1, -1, -1), (-1, 1, -1)}
assert {(-y, x, -z) for x, y, z in ga_to_as} == ga_to_as
assert {(-y, x, z) for x, y, z in ga_to_as} != ga_to_as
ga_up = np.array([v for v in ga_to_as if v[2] > 0]) / np.sqrt(3)
as_up = np.array([[-c for c in v] for v in ga_to_as if v[2] < 0]) / np.sqrt(3)
assert np.allclose(as_up @ np.array([1, 1, 0]), 0)   # plane of [1-10]
assert np.allclose(ga_up @ np.array([1, -1, 0]), 0)  # plane of [110]

# ---------- d orbitals as traceless quadratic forms ----------
r2, r6 = np.sqrt(2), np.sqrt(6)
forms = np.array([
    np.diag([-1, -1, 2]) / r6,                          # z2
    np.array([[0, 0, 1], [0, 0, 0], [1, 0, 0]]) / r2,   # xz
    np.array([[0, 0, 0], [0, 0, 1], [0, 1, 0]]) / r2,   # yz
    np.diag([1, -1, 0]) / r2,                           # x2-y2
    np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]]) / r2])  # xy
generators = np.array([
    [[0, 0, 0], [0, 0, -1], [0, 1, 0]],
    [[0, 0, 1], [0, 0, 0], [-1, 0, 0]],
    [[0, -1, 0], [1, 0, 0], [0, 0, 0]]])
L = np.array([[[1j * np.trace(p @ (G @ q - q @ G)) for q in forms]
               for p in forms] for G in generators])
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(sum(M @ M for M in L), 6 * np.eye(5))
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

# Model parameters in eV
xi = 0.05
exchange = 2.0
w = 0.06
levels = np.array([1.0, 0.0, 0.0, 0.8, 1.2])  # z2, xz, yz, x2-y2, xy
electrons = 7


def orbital_matrix(bonds, strength, site_levels=levels):
    H = np.diag(site_levels).astype(float)
    for n in bonds:
        bond_form = np.sqrt(1.5) * (np.outer(n, n) - np.eye(3) / 3)
        c = np.array([np.trace(q @ bond_form) for q in forms])
        H += strength * np.outer(c, c)
    return H


def direction(phi):
    return np.array([np.cos(phi + np.pi/4), np.sin(phi + np.pi/4), 0.0])


def energy(orb, m, coupling):
    """Sum of the lowest one-electron energies, in eV."""
    H = np.kron(orb, np.eye(2)).astype(complex)
    H -= exchange / 2 * np.kron(np.eye(5), np.einsum("a,aij->ij", m, pauli))
    H += coupling / 2 * sum(np.kron(L[a], pauli[a]) for a in range(3))
    return np.linalg.eigvalsh(H)[:electrons].sum()


def harmonics(orb, coupling):
    """Amplitudes of cos 2phi, sin 2phi and cos 4phi, in eV."""
    phi = 2 * np.pi * np.arange(16) / 16
    E = np.array([energy(orb, direction(p), coupling) for p in phi])
    return [2 * np.mean(E * f) for f in
            (np.cos(2*phi), np.sin(2*phi), np.cos(4*phi))]


def anisotropy(orb, coupling):
    """E[1-10] - E[110] per bonded Fe atom, in eV."""
    return (energy(orb, direction(np.pi/2), coupling)
            - energy(orb, direction(0), coupling))


def second_order_tensor(orb, coupling):
    """Second-order spin-orbit energy written as m.K.m + constant."""
    e, U = np.linalg.eigh(orb)
    M = np.array([U.T @ A @ U for A in L])
    K = np.zeros((3, 3))
    for u in range(electrons - 5, 5):
        for o in range(5):
            R = np.real(np.outer(M[:, o, u], M[:, u, o]))
            if o < electrons - 5:
                K -= coupling**2 / 4 * R / (e[u] - e[o])
            K += coupling**2 / 4 * R / (e[u] + exchange - e[o])
    return K


def turned(bonds, angle):
    c, s = np.cos(angle), np.sin(angle)
    return bonds @ np.array([[c, -s, 0], [s, c, 0], [0, 0, 1]]).T


two_bonds = orbital_matrix(as_up, w)
four_bonds = orbital_matrix(np.vstack([as_up, turned(as_up, np.pi/2)]), w/2)
assert np.isclose(np.trace(two_bonds), np.trace(four_bonds))
pair_split = np.ptp(np.linalg.eigvalsh(two_bonds)[:2])
pair_split_four = np.ptp(np.linalg.eigvalsh(four_bonds)[:2])
assert np.isclose(pair_split, 4 * w / 3) and pair_split_four < 1e-12

c2_two, s2_two, c4_two = harmonics(two_bonds, xi)
c2_four, s2_four, c4_four = harmonics(four_bonds, xi)
assert abs(c2_four) < 1e-12 and abs(s2_four) < 1e-12
assert abs(c2_two) > 1e-6 and abs(s2_two) < 1e-12
assert abs(c4_four) > 1e-10
power4 = np.log2(abs(harmonics(four_bonds, 0.02)[2]
                     / harmonics(four_bonds, 0.01)[2]))
assert abs(power4 - 4) < 0.3  # next order in xi shifts the local exponent

K_atom = anisotropy(two_bonds, xi)


def second_order_difference(coupling):
    K = second_order_tensor(two_bonds, coupling)
    hard, easy = direction(np.pi/2), direction(0)
    return hard @ K @ hard - easy @ K @ easy


K_atom_pt = second_order_difference(xi)
dev_full = abs(K_atom / K_atom_pt - 1)
dev_small = abs(anisotropy(two_bonds, xi/50)
                / second_order_difference(xi/50) - 1)
assert dev_small < 0.01 and dev_small < dev_full

# Bond plane turned by 90 degrees: opposite sign, so equal areas cancel
K_turned = anisotropy(orbital_matrix(turned(as_up, np.pi/2), w), xi)
assert np.isclose(K_turned, -K_atom, rtol=1e-7)
# Bond plane turned by 20 degrees: mirrors lost, twofold axis kept
c2_t, s2_t, _ = harmonics(orbital_matrix(
    turned(as_up, np.radians(20)), w), xi)
tilt = np.degrees(0.5 * np.arctan2(-s2_t, -c2_t))
assert abs(tilt) > 1
# A moved fourfold level changes the sign: symmetry does not fix it
moved_levels = levels.copy()
moved_levels[3] = 0.4
K_moved = anisotropy(orbital_matrix(as_up, w, moved_levels), xi)
assert K_atom > 0 > K_moved

# ---------- Film: rough room-temperature values for Fe, SI units ----------
a_gaas = 0.565e-9
cell_area = a_gaas**2 / 2
K_int = K_atom * const.e / cell_area
K1, Ms, stiffness, B2 = 48e3, 1.7e6, 2e-11, 8e6
t_thin, t_thick = 1.5e-9, 5e-9
t_c = K_int / K1
assert t_thin < t_c < t_thick


def film_energy(phi, t, field=0.0):
    """Energy per area; the field points along phi = 90 degrees."""
    m = np.array([np.cos(phi + np.pi/4), np.sin(phi + np.pi/4)])
    return (K_int * np.sin(phi)**2 + K1 * t * m[0]**2 * m[1]**2
            - Ms * field * t * np.sin(phi))


grid = np.linspace(0, np.pi/2, 90001)
phi_thin = grid[np.argmin(film_energy(grid, t_thin))]
phi_thick = grid[np.argmin(film_energy(grid, t_thick))]
phi_formula = 0.5 * np.arccos(t_c / t_thick)
assert phi_thin < 1e-4 and abs(phi_thick - phi_formula) < 1e-4
B_sat = 2 * (K_int / t_thin + K1) / Ms
below = grid[np.argmin(film_energy(grid, t_thin, 0.97 * B_sat))]
above = grid[np.argmin(film_energy(grid, t_thin, 1.03 * B_sat))]
assert np.pi/2 - below > 0.02 and np.pi/2 - above < 1e-4

# ---------- Sizes of neglected effects ----------
# Thermal disorder: classical interface spin in a mean field, x = field/kT
x_mean = 10.0
norm = quad(lambda c: np.exp(x_mean * (c - 1)), -1, 1)[0]
m_thermal = quad(lambda c: c * np.exp(x_mean*(c - 1)), -1, 1)[0] / norm
p2_thermal = quad(lambda c: (1.5*c*c - 0.5) * np.exp(x_mean*(c - 1)),
                  -1, 1)[0] / norm
assert np.isclose(p2_thermal, 1 - 3 * m_thermal / x_mean)

dot_diameter, temperature = 50e-9, 300.0
thin_profile = film_energy(grid, t_thin)
barrier = np.ptp(thin_profile)
assert np.isclose(barrier, K_int)
stability = barrier * np.pi * dot_diameter**2 / 4 / (const.k * temperature)
shear_equal = K_int / (t_thin * B2)
demag = const.mu_0 * Ms**2 / 2 * t_thin

# Twist through the thick film: layer-resolved equilibrium
layers = 50
dz = t_thick / layers


def layer_torques(theta):
    torque = -K1 * dz / 2 * np.sin(4 * theta)
    torque[0] += K_int * np.sin(2 * theta[0])
    bend = 2 * stiffness / dz * np.diff(theta)
    torque[:-1] -= bend
    torque[1:] += bend
    return torque / K_int


theta, _, status, _ = fsolve(layer_torques, np.full(layers, phi_thick),
                             full_output=True)
assert np.max(np.abs(layer_torques(theta))) < 1e-6
twist = theta[-1] - theta[0]
twist_estimate = K_int * np.sin(2 * phi_thick) * t_thick / (4 * stiffness)
assert abs(twist / twist_estimate - 1) < 0.1  # finite layers, small-twist law

# ---------- Output ----------
ueV = 1e6
print("Square operations kept by Fe(001):", len(ops_iron))
print("Square operations kept by Fe/GaAs(001):", len(ops_interface))
print("Free constants in K, fourfold:", n_four)
print("Free constants in K, Fe/GaAs(001):", n_two)
print("Free constants in K, twofold axis only:", len(K_c2_only.free_symbols))
print("Allowed K, Fe/GaAs(001), cubic axes:", K_two.tolist())
print(f"Spin-orbit constant xi: {xi:.3f} eV")
print(f"Exchange splitting: {exchange:.2f} eV")
print(f"Shift per As bond w: {w:.3f} eV")
print("Levels z2, xz, yz, x2-y2, xy:", levels.tolist(), "eV")
print("d electrons:", electrons)
print(f"xz,yz pair splitting, two bonds: {pair_split:.4f} eV")
print(f"xz,yz pair splitting, four half bonds: {pair_split_four:.1e} eV")
print(f"cos2phi amplitude, two bonds: {c2_two*ueV:.3f} ueV")
print(f"cos4phi amplitude, two bonds: {c4_two*ueV:.4f} ueV")
print(f"cos2phi amplitude, four half bonds: {c2_four*ueV:.1e} ueV")
print(f"cos4phi amplitude, four half bonds: {c4_four*ueV:.4f} ueV")
print(f"Power of xi in fourfold cos4phi term: {power4:.3f}")
print(f"E[1-10]-E[110], diagonalization: {K_atom*ueV:.2f} ueV per atom")
print(f"E[1-10]-E[110], second order: {K_atom_pt*ueV:.2f} ueV per atom")
print(f"Relative deviation at xi: {dev_full:.2e}")
print(f"Relative deviation at xi/50: {dev_small:.2e}")
print(f"Same, bond plane turned 90 deg: {K_turned*ueV:.2f} ueV per atom")
print(f"Easy axis from [110], bonds turned 20 deg: {tilt:.2f} deg")
print(f"Same difference, x2-y2 level at {moved_levels[3]:.1f} eV: "
      f"{K_moved*ueV:.2f} ueV per atom")
print(f"GaAs lattice constant (rough): {a_gaas*1e9:.3f} nm")
print(f"Area per bonded Fe atom: {cell_area*1e18:.4f} nm2")
print(f"K_int: {K_int*1e3:.4f} mJ/m2")
print(f"K1 of Fe (rough): {K1/1e3:.0f} kJ/m3")
print(f"Ms of Fe (rough): {Ms/1e6:.2f} MA/m")
print(f"Critical thickness t_c: {t_c*1e9:.3f} nm")
print(f"Easy angle from [110] at {t_thin*1e9:.1f} nm: "
      f"{np.degrees(phi_thin):.2f} deg")
print(f"Easy angle from [110] at {t_thick*1e9:.1f} nm: "
      f"{np.degrees(phi_thick):.2f} deg")
print(f"Saturation field along [1-10], {t_thin*1e9:.1f} nm: {B_sat:.4f} T")
print(f"Thermal interface moment, mean field/kT = {x_mean:.0f}: "
      f"{m_thermal:.3f} of full")
print(f"Thermal factor on K_int: {p2_thermal:.3f}")
print(f"t_c with thermal factor: {t_c*p2_thermal*1e9:.3f} nm")
print(f"Barrier/kT, {dot_diameter*1e9:.0f} nm dot, {t_thin*1e9:.1f} nm "
      f"film, {temperature:.0f} K: {stability:.1f}")
print(f"Magnetoelastic constant, size (rough): {B2/1e6:.0f} MJ/m3")
print(f"Shear strain equal to K_int at {t_thin*1e9:.1f} nm: "
      f"{shear_equal*100:.2f} percent")
print(f"Exchange stiffness (rough): {stiffness*1e12:.0f} pJ/m")
print(f"Twist through {t_thick*1e9:.1f} nm film: "
      f"{np.degrees(twist):.3f} deg")
print(f"Twist estimate: {np.degrees(twist_estimate):.3f} deg")
print(f"Demagnetizing cost out of plane, {t_thin*1e9:.1f} nm: "
      f"{demag*1e3:.2f} mJ/m2")
print("all good")
```

Running it gives:

```
Square operations kept by Fe(001): 8
Square operations kept by Fe/GaAs(001): 4
Free constants in K, fourfold: 1
Free constants in K, Fe/GaAs(001): 2
Free constants in K, twofold axis only: 3
Allowed K, Fe/GaAs(001), cubic axes: [[kyy, kxy], [kxy, kyy]]
Spin-orbit constant xi: 0.050 eV
Exchange splitting: 2.00 eV
Shift per As bond w: 0.060 eV
Levels z2, xz, yz, x2-y2, xy: [1.0, 0.0, 0.0, 0.8, 1.2] eV
d electrons: 7
xz,yz pair splitting, two bonds: 0.0800 eV
xz,yz pair splitting, four half bonds: 0.0e+00 eV
cos2phi amplitude, two bonds: -47.887 ueV
cos4phi amplitude, two bonds: -0.7721 ueV
cos2phi amplitude, four half bonds: 1.0e-10 ueV
cos4phi amplitude, four half bonds: -0.7699 ueV
Power of xi in fourfold cos4phi term: 3.971
E[1-10]-E[110], diagonalization: 95.77 ueV per atom
E[1-10]-E[110], second order: 95.56 ueV per atom
Relative deviation at xi: 2.27e-03
Relative deviation at xi/50: 2.59e-04
Same, bond plane turned 90 deg: -95.77 ueV per atom
Easy axis from [110], bonds turned 20 deg: 28.72 deg
Same difference, x2-y2 level at 0.4 eV: -177.85 ueV per atom
GaAs lattice constant (rough): 0.565 nm
Area per bonded Fe atom: 0.1596 nm2
K_int: 0.0961 mJ/m2
K1 of Fe (rough): 48 kJ/m3
Ms of Fe (rough): 1.70 MA/m
Critical thickness t_c: 2.003 nm
Easy angle from [110] at 1.5 nm: 0.00 deg
Easy angle from [110] at 5.0 nm: 33.19 deg
Saturation field along [1-10], 1.5 nm: 0.1319 T
Thermal interface moment, mean field/kT = 10: 0.900 of full
Thermal factor on K_int: 0.730
t_c with thermal factor: 1.462 nm
Barrier/kT, 50 nm dot, 1.5 nm film, 300 K: 45.6
Magnetoelastic constant, size (rough): 8 MJ/m3
Shear strain equal to K_int at 1.5 nm: 0.80 percent
Exchange stiffness (rough): 20 pJ/m
Twist through 5.0 nm film: 0.307 deg
Twist estimate: 0.315 deg
Demagnetizing cost out of plane, 1.5 nm: 2.72 mJ/m2
all good
```
